# Why Matthiessen's Rule Is a Lower Bound for Elastic Scattering: test program

```python
"""Result under test: for elastic scattering that depends only on energy and
scattering angle, at fixed carrier density and temperature,
    rho12 >= rho1 + rho2,
with equality only if tau1(E)/tau2(E) is constant in the thermal window.
rho1, rho2: resistivity with ionized donors only / neutral defects only.
rho12: resistivity with both. tau: transport time. mu: chemical potential.
The excess is rho12/(rho1+rho2) - 1.
Internal units: eV, nm, s. Material values: rough, n-type InP regime.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import expit, spherical_jn, spherical_yn

# Physical constants in eV, nm, s
Q_E = const.e
KB = const.k / Q_E
HBAR = const.hbar / Q_E
H2M = const.hbar**2 / (2 * const.m_e) / Q_E * 1e18
COUL = Q_E / (4 * np.pi * const.epsilon_0) * 1e9
BOHR = const.physical_constants["Bohr radius"][0] * 1e9

# Rough inputs
MASS, EPS_S, EPS_INF = 0.08, 12.5, 9.6
GAP, E_LO = 1.42, 0.043
DEF_POT, C_LONG = 6.5, 1.2e11          # eV, Pa
TEMP = 77.0
DENS = 1e18 * 1e-21                    # carriers = ionized donors, nm^-3
N_DEF = 1e19 * 1e-21                   # neutral defects, nm^-3
Q_DEF = 1.5                            # defect cross section, nm^2
A_STAR = EPS_S * BOHR / MASS           # donor Bohr radius, nm


def energy_nodes(low, high, count=300):
    """Gauss nodes in sqrt(E), which removes the band-edge root."""
    x, w = np.polynomial.legendre.leggauss(count)
    s0, s1 = np.sqrt(low), np.sqrt(high)
    s = 0.5 * (s1 - s0) * x + 0.5 * (s1 + s0)
    return s**2, (s1 - s0) * w * s


def band(energy, nonpar=0.0):
    """Wavenumber, density of states, speed, slope of E(1+nonpar*E)."""
    slope = 1 + 2 * nonpar * energy
    k = np.sqrt(MASS * energy * (1 + nonpar * energy) / H2M)
    dos = k * MASS * slope / (2 * np.pi**2 * H2M)
    speed = 2 * H2M * k / (MASS * slope * HBAR)
    return k, dos, speed, slope


def transport_weight(energy, w, mu, kt, density, nonpar=0.0):
    _, dos, speed, _ = band(energy, nonpar)
    occ = expit((mu - energy) / kt)
    minus_df = occ * expit((energy - mu) / kt) / kt
    return w * dos * speed**2 / 3 * minus_df / density


def sample(temp, density, nonpar=0.0):
    """Energies, transport weights, mu, kT, inverse screening length."""
    kt = KB * temp

    def excess_count(mu):
        e, w = energy_nodes(0.0, max(mu, 0) + 40 * kt)
        dos = band(e, nonpar)[1]
        return np.sum(w * dos * expit((mu - e) / kt)) / density - 1

    mu = brentq(excess_count, -0.5, 1.0)
    e, w = energy_nodes(0.0, max(mu, 0) + 40 * kt)
    dos = band(e, nonpar)[1]
    occ = expit((mu - e) / kt)
    dn_dmu = np.sum(w * dos * occ * expit((e - mu) / kt)) / kt
    q_s = np.sqrt(4 * np.pi * COUL / EPS_S * dn_dmu)
    weight = transport_weight(e, w, mu, kt, density, nonpar)
    return e, weight, mu, kt, q_s


def born_section(k, q_s):
    b = 4 * k**2 / q_s**2
    return 2 * np.pi / (A_STAR**2 * k**4) * (np.log1p(b) - b / (1 + b))


def ion_rate(energy, q_s, nonpar=0.0):
    k, _, speed, slope = band(energy, nonpar)
    return DENS * speed * slope**2 * born_section(k, q_s)


def defect_rate(energy, nonpar=0.0):
    _, _, speed, slope = band(energy, nonpar)
    return N_DEF * Q_DEF * speed * slope**2


def mobility(weight, rate):
    """cm^2/Vs"""
    return 1e-14 * np.sum(weight / rate)


def resistivity(mob, density=DENS):
    """ohm cm"""
    return 1 / (density * 1e21 * Q_E * mob)


def excess(weight, rate1, rate2):
    """Fractional excess over Matthiessen's rule and share of mechanism 1."""
    r1 = 1 / np.sum(weight / rate1)
    r2 = 1 / np.sum(weight / rate2)
    r12 = 1 / np.sum(weight / (rate1 + rate2))
    return r12 / (r1 + r2) - 1, r1 / (r1 + r2)


E, W, MU, KT, QS = sample(TEMP, DENS)
rate1, rate2 = ion_rate(E, QS), defect_rate(E)
mob1, mob2 = mobility(W, rate1), mobility(W, rate2)
mob12 = mobility(W, rate1 + rate2)
rho1, rho2, rho12 = map(resistivity, (mob1, mob2, mob12))
exc, share1 = excess(W, rate1, rate2)

# Constant tau must give the Drude mobility e*tau/m
drude = Q_E / (MASS * const.m_e) * 1e4
assert abs(mobility(W, np.ones_like(E)) / drude - 1) < 1e-7


def collision_times(energy, q_s, ions, defects):
    """Solve the angular collision equation as a matrix at each energy."""
    k, _, speed, _ = band(energy)
    k, speed = k[:, None, None], speed[:, None, None]
    x, w = np.polynomial.legendre.leggauss(24)
    sine = np.sqrt(1 - x**2)
    kernel = np.zeros((len(energy), 24, 24))
    for phi in 2 * np.pi * np.arange(64) / 64:
        c = np.outer(x, x) + np.outer(sine, sine) * np.cos(phi)
        amp = (2 / A_STAR) / (2 * k**2 * (1 - c) + q_s**2)
        per_angle = ions * amp**2 + defects * Q_DEF / (4 * np.pi)
        kernel += speed * per_angle * 2 * np.pi / 64
    gain = kernel * w
    loss = gain.sum(axis=2)
    matrix = loss[:, :, None] * np.eye(24) - gain
    # This term fixes the free constant (particle number) to zero
    matrix += loss.mean(axis=1)[:, None, None] * w
    rhs = np.broadcast_to(x[:, None], (len(energy), 24, 1))
    response = np.linalg.solve(matrix, rhs)[:, :, 0]
    tau = 1.5 * response @ (w * x)
    shape_error = np.abs(response / tau[:, None] - x).max(axis=1)
    return tau, shape_error


direct = []
for ions, defects in ((DENS, 0.0), (0.0, N_DEF), (DENS, N_DEF)):
    tau, shape_error = collision_times(E, QS, ions, defects)
    near = np.abs(E - MU) < 5 * KT
    assert shape_error[near].max() < 1e-5
    direct.append(resistivity(1e-14 * np.sum(W * tau)))
assert np.allclose(direct, [rho1, rho2, rho12], rtol=1e-5)
assert direct[2] > direct[0] + direct[1]

# Deficit identity: conductivities from the matrix solution against the square
s1, s2, s12 = (1 / r for r in direct)
a, b = s2 / (s1 + s2), s1 / (s1 + s2)
t1, t2 = 1 / rate1, 1 / rate2
square = np.sum(W * (a * t1 - b * t2)**2 / (t1 + t2)) * 1e-14
square_sigma = square * DENS * 1e21 * Q_E
deficit = s1 * s2 / (s1 + s2) - s12
assert abs(square_sigma / deficit - 1) < 1e-3

# Arbitrary spectra, and the equality case
rng = np.random.default_rng(4)
smallest = min(excess(rng.random(6), np.exp(2 * rng.normal(size=6)),
                      np.exp(2 * rng.normal(size=6)))[0]
               for _ in range(3000))
assert smallest > -1e-12
assert abs(excess(W, rate1, 3 * rate1)[0]) < 1e-12


# Narrow-window law, with fixed rate functions and a shrinking window
def log_ratio(energy):
    return np.log(defect_rate(energy) / ion_rate(energy, QS))


step = 1e-4 * MU
slope_log = (log_ratio(MU + step) - log_ratio(MU - step)) / (2 * step)


def narrow_law(kt, share):
    return share * (1 - share) * np.pi**2 / 3 * (kt * slope_log)**2


law_errors = []
for kt in (MU / 100, MU / 200):
    e, w = energy_nodes(MU - 40 * kt, MU + 40 * kt)
    weight = transport_weight(e, w, MU, kt, DENS)
    value, share = excess(weight, ion_rate(e, QS), defect_rate(e))
    law_errors.append(abs(narrow_law(kt, share) / value - 1))
assert law_errors[1] < 0.01 and law_errors[1] < law_errors[0] / 3


def phase_shifts(k, q_s, strengths, l_max=24, steps=400):
    """Phase shifts of an attractive screened charge (phase equation)."""
    x = np.linspace(np.log(0.01), np.log(12 / q_s), 2 * steps + 1)
    r = np.exp(x)
    orders = np.arange(l_max + 1)
    kr = r[:, None, None] * k[None, :, None]
    reg = kr * spherical_jn(orders, kr)
    irr = kr * spherical_yn(orders, kr)
    lam = np.asarray(strengths)[:, None, None]

    def slope(i, d):
        pot = 2 / A_STAR * np.exp(-q_s * r[i])
        wave = np.cos(d) * reg[i] - np.sin(d) * irr[i]
        return lam * pot / k[:, None] * wave**2

    h = x[2] - x[0]
    d = np.zeros((len(strengths), len(k), l_max + 1))
    for i in range(0, 2 * steps, 2):
        k1 = slope(i, d)
        k2 = slope(i + 1, d + h / 2 * k1)
        k3 = slope(i + 1, d + h / 2 * k2)
        k4 = slope(i + 2, d + h * k3)
        d = d + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    return d


k_grid = np.linspace(0.05, 0.75, 30)
weak = 1e-4
shifts = phase_shifts(k_grid, QS, (1.0, weak))
l_plus = np.arange(1, shifts.shape[2])
sections = 4 * np.pi / k_grid**2 * np.sum(
    l_plus * np.sin(np.diff(shifts, axis=2))**2, axis=2)
born = born_section(k_grid, QS)
# Weak coupling must reproduce the Born transport cross section
assert np.allclose(sections[1] / weak**2, born, rtol=3e-3)

# Full-strength s-wave shift from direct integration of the radial equation
k_test, r_end = k_grid[10], 12 / QS
radial = solve_ivp(
    lambda r, u: [u[1], (-2 / A_STAR * np.exp(-QS * r) / r
                         - k_test**2) * u[0]],
    (1e-5, r_end), [1e-5, 1.0], rtol=1e-9, atol=1e-12)
u_end, du_end = radial.y[:, -1]
shift0 = np.arctan2(k_test * u_end, du_end) - k_test * r_end
assert abs(np.sin(shift0 - shifts[0, 10, 0])) < 1e-3

# Neglected effect: scattering beyond the Born approximation
k_E, _, v_E, _ = band(E)
ratio = CubicSpline(k_grid, sections[0] / born)
correction = ratio(np.clip(k_E, k_grid[0], k_grid[-1]))
rate1_pw = rate1 * correction
exc_pw = excess(W, rate1_pw, rate2)[0]

# Neglected effect: nonparabolic band (without the Bloch overlap factor)
nonpar = (1 - MASS)**2 / GAP
e_n, w_n, mu_n, _, qs_n = sample(TEMP, DENS, nonpar)
rate1_n, rate2_n = ion_rate(e_n, qs_n, nonpar), defect_rate(e_n, nonpar)
exc_n = excess(w_n, rate1_n, rate2_n)[0]
mob12_n = mobility(w_n, rate1_n + rate2_n)


def polar_share(temp):
    """Unscreened polar out-scattering over elastic momentum relaxation."""
    e, w, mu, kt, q_s = sample(temp, DENS)
    alpha = COUL * np.sqrt(MASS / (4 * H2M * E_LO)) * (
        1 / EPS_INF - 1 / EPS_S)
    alpha *= 1 / np.sqrt(E_LO) * np.sqrt(E_LO)
    phonons = 1 / np.expm1(E_LO / kt)
    up = phonons + expit((mu - e - E_LO) / kt)
    down = phonons + 1 - expit((mu - e + E_LO) / kt)
    x = e / E_LO
    shape = up * np.arcsinh(np.sqrt(x))
    shape += down * np.arcsinh(np.sqrt(np.maximum(x - 1, 0)))
    rate = 2 * alpha * E_LO / HBAR / np.sqrt(x) * shape
    tau = 1 / (ion_rate(e, q_s) + defect_rate(e))
    return np.sum(w * tau**2 * rate) / np.sum(w * tau), alpha


polar_cold, frohlich = polar_share(TEMP)
polar_warm = polar_share(300.0)[0]
assert polar_cold < 0.1 < polar_warm

# Neglected effect: acoustic phonons
c_long = C_LONG / Q_E * 1e-27
acoustic = np.pi / HBAR * DEF_POT**2 * KT / c_long * band(E)[1]
tau12 = 1 / (rate1 + rate2)
acoustic_share = np.sum(W * tau12**2 * acoustic) / np.sum(W * tau12)

# Neglected effects: freeze-out and interference
mott = (0.25 / A_STAR)**3 * 1e21
k_mu, _, v_mu, _ = band(MU)
path = v_mu / (ion_rate(MU, QS) + defect_rate(MU))

# Defect-only sample with ten times fewer carriers: fixed density is needed
e_low, w_low, _, _, _ = sample(TEMP, DENS / 10)
rho2_low = resistivity(mobility(w_low, defect_rate(e_low)), DENS / 10)
assert rho12 < rho1 + rho2_low

print("INPUTS (rough, n-type InP regime)")
print(f"temperature: {TEMP:.0f} K; effective mass: {MASS} m_e")
print(f"static / optical permittivity: {EPS_S} / {EPS_INF}")
print(f"carriers = ionized donors: {DENS*1e21:.2e} cm^-3")
print(f"neutral defects: {N_DEF*1e21:.2e} cm^-3")
print(f"defect cross section: {Q_DEF} nm^2")
print(f"gap: {GAP} eV; optical phonon: {E_LO} eV")
print(f"deformation potential: {DEF_POT} eV; stiffness: {C_LONG:.1e} Pa")
print("INTERMEDIATE VALUES")
print(f"thermal energy: {KT:.5f} eV; chemical potential: {MU:.5f} eV")
print(f"screening length: {1/QS:.3f} nm; donor radius: {A_STAR:.3f} nm")
print(f"wavenumber at mu: {k_mu:.4f} nm^-1")
print(f"ion rate at mu: {ion_rate(MU, QS):.3e} s^-1")
print(f"defect rate at mu: {defect_rate(MU):.3e} s^-1")
for factor in (0.5, 1.0, 1.5):
    t_ratio = np.exp(log_ratio(factor * MU))
    print(f"tau_ion/tau_defect at {factor} mu: {t_ratio:.3f}")
print("MAIN RESULTS")
print(f"mobility, ions only: {mob1:.1f} cm^2/Vs")
print(f"mobility, defects only: {mob2:.1f} cm^2/Vs")
print(f"mobility, both: {mob12:.1f} cm^2/Vs")
mob_rule = 1 / (1 / mob1 + 1 / mob2)
print(f"mobility, Matthiessen: {mob_rule:.1f} cm^2/Vs")
print(f"rho1: {rho1:.6e} ohm cm; rho2: {rho2:.6e} ohm cm")
print(f"rho1+rho2: {rho1+rho2:.6e} ohm cm")
print(f"rho12: {rho12:.6e} ohm cm")
print(f"rho12 from collision matrix: {direct[2]:.6e} ohm cm")
print(f"excess: {100*exc:.3f} %; share rho1/(rho1+rho2): {share1:.4f}")
print(f"conductivity deficit, direct: {deficit:.5f} S/cm")
print(f"conductivity deficit, square: {square_sigma:.5f} S/cm")
print(f"narrow-window estimate: {100*narrow_law(KT, share1):.3f} %")
print(f"narrow-law error, kT=mu/100: {100*law_errors[0]:.4f} %")
print(f"narrow-law error, kT=mu/200: {100*law_errors[1]:.4f} %")
inferred = (rho12 - rho1) / rho2
print(f"inferred/true defect density by subtraction: {inferred:.4f}")
for factor in (0.1, 0.3, 3.0, 10.0):
    value, share = excess(W, rate1, factor * rate2)
    n_d = factor * N_DEF * 1e21
    print(f"defects {n_d:.0e} cm^-3: excess {100*value:.3f} %, "
          f"share {share:.3f}")
print(f"rho2 at one tenth the carriers: {rho2_low:.4e} ohm cm")
print(f"rho12/(rho1+that rho2): {rho12/(rho1+rho2_low):.4f}")
print("NEGLECTED EFFECTS")
print(f"partial/Born cross section at mu: {float(ratio(k_mu)):.4f}")
print(f"ion mobility, partial waves: {mobility(W, rate1_pw):.1f} cm^2/Vs")
print(f"both, partial waves: {mobility(W, rate1_pw+rate2):.1f} cm^2/Vs")
print(f"excess, partial waves: {100*exc_pw:.3f} %")
print(f"nonparabolicity: {nonpar:.3f} eV^-1; excess: {100*exc_n:.3f} %")
print(f"mobility, both, nonparabolic: {mob12_n:.1f} cm^2/Vs")
print(f"Froehlich coupling: {frohlich:.4f}")
print(f"polar out-scattering/elastic rate, 77 K: {100*polar_cold:.3f} %")
print(f"polar out-scattering/elastic rate, 300 K: {100*polar_warm:.1f} %")
print(f"acoustic/elastic rate, 77 K: {100*acoustic_share:.3f} %")
print(f"Mott density (rough criterion): {mott:.2e} cm^-3")
print(f"mean free path at mu: {path:.2f} nm; k*path: {k_mu*path:.2f}")
print(f"1/(k*path)^2 (interference is larger): {100/(k_mu*path)**2:.3f} %")
print("PASS")
```

Running it gives:

```
INPUTS (rough, n-type InP regime)
temperature: 77 K; effective mass: 0.08 m_e
static / optical permittivity: 12.5 / 9.6
carriers = ionized donors: 1.00e+18 cm^-3
neutral defects: 1.00e+19 cm^-3
defect cross section: 1.5 nm^2
gap: 1.42 eV; optical phonon: 0.043 eV
deformation potential: 6.5 eV; stiffness: 1.2e+11 Pa
INTERMEDIATE VALUES
thermal energy: 0.00664 eV; chemical potential: 0.04476 eV
screening length: 4.626 nm; donor radius: 8.268 nm
wavenumber at mu: 0.3066 nm^-1
ion rate at mu: 6.061e+12 s^-1
defect rate at mu: 6.654e+12 s^-1
tau_ion/tau_defect at 0.5 mu: 0.443
tau_ion/tau_defect at 1.0 mu: 1.098
tau_ion/tau_defect at 1.5 mu: 1.969
MAIN RESULTS
mobility, ions only: 3984.7 cm^2/Vs
mobility, defects only: 3215.2 cm^2/Vs
mobility, both: 1729.8 cm^2/Vs
mobility, Matthiessen: 1779.4 cm^2/Vs
rho1: 1.566356e-03 ohm cm; rho2: 1.941229e-03 ohm cm
rho1+rho2: 3.507585e-03 ohm cm
rho12: 3.608202e-03 ohm cm
rho12 from collision matrix: 3.608202e-03 ohm cm
excess: 2.869 %; share rho1/(rho1+rho2): 0.4466
conductivity deficit, direct: 7.95015 S/cm
conductivity deficit, square: 7.95015 S/cm
narrow-window estimate: 3.490 %
narrow-law error, kT=mu/100: 0.0926 %
narrow-law error, kT=mu/200: 0.0232 %
inferred/true defect density by subtraction: 1.0518
defects 1e+18 cm^-3: excess 1.137 %, share 0.890
defects 3e+18 cm^-3: excess 2.261 %, share 0.729
defects 3e+19 cm^-3: excess 2.043 %, share 0.212
defects 1e+20 cm^-3: excess 0.897 %, share 0.075
rho2 at one tenth the carriers: 1.1360e-02 ohm cm
rho12/(rho1+that rho2): 0.2791
NEGLECTED EFFECTS
partial/Born cross section at mu: 1.2606
ion mobility, partial waves: 3219.3 cm^2/Vs
both, partial waves: 1553.0 cm^2/Vs
excess, partial waves: 3.582 %
nonparabolicity: 0.596 eV^-1; excess: 3.119 %
mobility, both, nonparabolic: 1566.5 cm^2/Vs
Froehlich coupling: 0.1216
polar out-scattering/elastic rate, 77 K: 1.697 %
polar out-scattering/elastic rate, 300 K: 79.5 %
acoustic/elastic rate, 77 K: 0.483 %
Mott density (rough criterion): 2.76e+16 cm^-3
mean free path at mu: 34.89 nm; k*path: 10.70
1/(k*path)^2 (interference is larger): 0.874 %
PASS
```
